\section*{Yu-Shiba-Rusinov Energies of a Classical Magnetic Impurity}

\section{A large exchange and a small shift}

A magnetic atom acts on one site of a superconductor with an exchange energy of $0.5$~eV. The gap is $\Delta=1.4$~meV, more than three hundred times smaller. Yet in a model that keeps the gap uniform, the exchange produces one level at $1.026$~meV, just $0.374$~meV below the gap edge. These notes derive the level and explain the size of the shift.

\section{Model and conventions}

The impurity spin is a fixed vector of length $S$, and the superconductor is treated in mean field with a uniform, real $s$-wave gap $\Delta>0$:
\begin{align}
H={}&\sum_{k\sigma}\xi_k c^\dagger_{k\sigma}c_{k\sigma}
+\Delta\sum_i\left(c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}+\text{h.c.}\right)\nonumber\\
&-K\left(n_{0\uparrow}-n_{0\downarrow}\right).
\end{align}
Energies $\xi_k=\xi_{-k}$ are measured from the Fermi level, and site $0$ carries the impurity. If the exchange is written $J\,\mathbf S\cdot\mathbf s$, with $\mathbf s$ the electron spin at site $0$ in units of $\hbar$, and $\mathbf S$ points along $-z$, it equals $-JS\,s_z$. Since $s_z=(n_\uparrow-n_\downarrow)/2$, this gives $K=JS/2$.

Let $N_0$ be the normal density of states per spin and site. The dimensionless coupling is
\begin{equation}
\alpha=\pi N_0K .
\end{equation}
We take $K>0$ and assume a flat band from $-D$ to $D$ with $D\gg\Delta$. There is no potential scattering at this stage.

Use the spinor $\Psi_i=(c_{i\uparrow},c^\dagger_{i\downarrow})^T$, with Pauli matrices $\tau_1,\tau_3$ acting on it. Reordering the down-spin operators gives
\begin{align}
\xi\,c^\dagger_\downarrow c_\downarrow&=\xi-\xi\,c_\downarrow c^\dagger_\downarrow,\\
+K\,c^\dagger_{0\downarrow}c_{0\downarrow}&=K-K\,c_{0\downarrow}c^\dagger_{0\downarrow}.
\end{align}
The band energy therefore changes sign between the two components, but the exchange does not. Apart from constants, the matrix to diagonalize is
\begin{equation}
h=\xi\tau_3+\Delta\tau_1-K P_0,
\end{equation}
where $P_0$ projects on site $0$ and is the identity in spinor space.

\section{The local Green function}

Because $(\xi\tau_3+\Delta\tau_1)^2=\xi^2+\Delta^2$,
\begin{equation}
(E-\xi\tau_3-\Delta\tau_1)^{-1}
=\frac{E+\xi\tau_3+\Delta\tau_1}{E^2-\xi^2-\Delta^2}.
\end{equation}
For $|E|<\Delta$ define $w=\sqrt{\Delta^2-E^2}>0$. The denominator is then $-(\xi^2+w^2)$. At the impurity site of the clean superconductor,
\begin{align}
g(E)&=-N_0\int_{-D}^{D}d\xi\,
\frac{E+\xi\tau_3+\Delta\tau_1}{\xi^2+w^2}\nonumber\\
&=-N_0(E+\Delta\tau_1)\,\frac{2}{w}\arctan\frac{D}{w}.
\end{align}
The $\tau_3$ term vanishes because its integrand is odd. This step needs a band symmetric about the Fermi level. For $D\gg w$ the arctangent tends to $\pi/2$, and
\begin{equation}
g(E)=-\pi N_0\,\frac{E+\Delta\tau_1}{w}.
\label{eq:g}
\end{equation}

\section{The bound state}

An eigenvector in the gap obeys $(E-h_0)\psi=-KP_0\psi$, where $h_0$ is $h$ without the impurity. Since $E$ is not an eigenvalue of $h_0$, we may invert and take the component at site $0$:
\begin{equation}
\psi_0=-Kg(E)\psi_0
\quad\Rightarrow\quad
\left[1-\alpha\,\frac{E+\Delta\tau_1}{w}\right]\psi_0=0 .
\end{equation}
The bracket contains $\tau_1$ alone, so its eigenvectors are those of $\tau_1$, with eigenvalues $\pm1$. Write $w=\sqrt{(\Delta-E)(\Delta+E)}$. The two channels give
\begin{align}
\tau_1=+1:&\quad 1-\alpha\sqrt{\frac{\Delta+E}{\Delta-E}}=0,\\
\tau_1=-1:&\quad 1+\alpha\sqrt{\frac{\Delta-E}{\Delta+E}}=0.
\end{align}
The second has no solution for $\alpha>0$, since its left side exceeds one. In the first, both terms of the equality $\alpha\sqrt{(\Delta+E)/(\Delta-E)}=1$ are positive, so squaring adds no false root:
\begin{align}
\alpha^2(\Delta+E)&=\Delta-E,\nonumber\\
E(1+\alpha^2)&=\Delta(1-\alpha^2),\nonumber\\
E_0&=\Delta\,\frac{1-\alpha^2}{1+\alpha^2}.
\label{eq:ysr}
\end{align}
Reversing $K$ exchanges the roles of the channels and gives $-E_0$.

For weak coupling, $E_0\simeq\Delta(1-2\alpha^2)$: the level leaves the gap edge quadratically. For strong coupling, $E_0\simeq-\Delta(1-2/\alpha^2)$, and it approaches the opposite edge.

\section{Why the energy has an absolute value}

The ground state fills all negative levels of $h$. On a lattice of $N$ sites,
\begin{equation}
\sum_i\Psi_i^\dagger\Psi_i=N_\uparrow+N-N_\downarrow ,
\end{equation}
so the number of filled levels fixes $N_\uparrow-N_\downarrow$. Without the impurity the levels are $\pm\sqrt{\xi^2+\Delta^2}$. Half of the $2N$ levels are negative, hence $N_\uparrow=N_\downarrow$. As $K$ grows, a level crosses zero when $E_0=0$, at $\alpha=1$. Beyond that point $N+1$ levels are filled, and $N_\uparrow-N_\downarrow=1$. The electrons have gained spin $1/2$, and their number has changed from even to odd.

If $E_0>0$, the lowest excitation fills the level at cost $E_0$. If $E_0<0$, it empties the level at cost $-E_0$. The excitation energy in both cases is
\begin{equation}
|E_0|=\Delta\,\frac{|1-\alpha^2|}{1+\alpha^2}.
\end{equation}
The sector built from $(c_\downarrow,c^\dagger_\uparrow)$ describes the same excitations with reversed energies. A tunnelling spectrum therefore shows peaks at $+|E_0|$ and $-|E_0|$, for adding and removing an electron. The spinor at the impurity is proportional to $(1,1)^T$, so in this symmetric model the two peaks have equal weight there.

Peak positions alone do not determine $\alpha$. Replacing $\alpha$ by $1/\alpha$ changes the sign of $E_0$ and leaves $|E_0|$ unchanged. Deciding between the two values needs other information, such as how the peaks move when the coupling is varied.

\section{The worked example}

Take a magnetic atom on lead, studied by scanning tunnelling spectroscopy. The parameters are rough round values: $\Delta=1.4$~meV, $D=2$~eV, $K=0.5$~eV, $S=5/2$ and $T=1.2$~K. One state per spin and site in a flat band gives $N_0=1/(2D)=0.25$~eV$^{-1}$. Then
\begin{align}
\alpha&=\pi(0.25)(0.5)=0.3927,\qquad \alpha^2=0.1542,\\
E_0&=1.4\ \text{meV}\times\frac{0.8458}{1.1542}=1.026\ \text{meV}.
\end{align}
This corresponds to a frequency $E_0/h=248$~GHz. The two peaks are $2.05$~meV apart.

Diagonalizing the same band, divided into 200 levels that are dense near the Fermi energy, gives $1.0261$~meV against $1.0259$~meV from Eq.~\eqref{eq:ysr}. For $\alpha=1.6$ it gives $-0.6130$~meV against $-0.6135$~meV, on the far side of the crossing.

A tight-binding ring of 400 sites at half filling tests the result without a flat band. At $\alpha=0.6$ its error is $3.0\times10^{-3}\Delta$ when the gap is $0.2$ of the hopping energy, and $7.6\times10^{-4}\Delta$ when it is $0.1$. Halving the ratio divides the error by about four. The ring has 400 negative levels at $\alpha=0.6$ and 401 at $\alpha=1.5$, as the parity argument requires.

\section{Where the large exchange went}

The exchange acts on the part of the state that sits on the impurity site. Since $h$ depends on $K$ through $-KP_0$, the derivative of a normalized eigenstate's energy is $dE_0/dK=-|\psi_0|^2$. From Eq.~\eqref{eq:ysr},
\begin{align}
\frac{dE_0}{d\alpha}
&=\Delta\,\frac{-2\alpha(1+\alpha^2)-2\alpha(1-\alpha^2)}{(1+\alpha^2)^2}\nonumber\\
&=-\frac{4\alpha\Delta}{(1+\alpha^2)^2}.
\label{eq:slope}
\end{align}
Multiplying by $d\alpha/dK=\pi N_0$ gives
\begin{equation}
|\psi_0|^2=\frac{4\pi N_0\Delta\,\alpha}{(1+\alpha^2)^2}.
\end{equation}
In the example this is $1.30\times10^{-3}$, and the diagonalized state has the same weight to the digits shown. The small factor is $N_0\Delta$: the state is assembled from band states within an energy of order $\Delta$ of the Fermi level, a small part of the band.

The mean exchange energy is $-K|\psi_0|^2=-0.65$~meV. The remaining energy, $1.026+0.648=1.674$~meV, has two parts. In the wide-band limit $E_0$ is proportional to $\Delta$ at fixed $K$, so the mean pairing energy is $\Delta\,\partial E_0/\partial\Delta=E_0=1.026$~meV. The other part is the band energy, $K|\psi_0|^2=0.648$~meV. This is the cost of concentrating the state near the impurity, and it cancels the exchange energy. What is left is the pairing energy, which has fallen from $\Delta=1.4$~meV at the gap edge to $1.026$~meV. The difference is the shift of $0.374$~meV noted at the start.

\section{Finite band, potential and asymmetry}

\subsection*{Finite bandwidth}

At finite $D$ the bound-state condition contains $\alpha(2/\pi)\arctan(D/w)\simeq\alpha[1-2w/(\pi D)]$ in place of $\alpha$. With Eq.~\eqref{eq:slope}, the shift to first order in $w/D$ is
\begin{equation}
\delta E=\frac{4\alpha^2\Delta}{(1+\alpha^2)^2}\,\frac{2w}{\pi D}.
\end{equation}
Here $w=0.953$~meV and $\delta E=0.0002$~meV, which accounts for the difference between formula and diagonalization above.

\subsection*{Potential scattering in an asymmetric band}

A potential $U(n_{0\uparrow}+n_{0\downarrow})$ adds $U\tau_3$ at site $0$, by the same reordering as for the band energy. Let $\beta=\pi N_0U$. Let the flat band run from $-D_1$ to $D_2$, with both edges far outside the gap. The odd integral no longer vanishes:
\begin{equation}
\int_{-D_1}^{D_2}\frac{\xi\,d\xi}{\xi^2+w^2}
\simeq\ln\frac{D_2}{D_1}\equiv\pi\lambda .
\end{equation}
Thus $g=-\pi N_0(e+d\tau_1+\lambda\tau_3)$, with $e=E/w$, $d=\Delta/w$ and $d^2-e^2=1$. The impurity matrix is $V=-K+U\tau_3$, and the condition is $\det(1-gV)=0$. Multiplying out,
\begin{align}
1-gV={}&1+(e+d\tau_1+\lambda\tau_3)(-\alpha+\beta\tau_3)\nonumber\\
={}&(1+\lambda\beta-\alpha e)+(\beta e-\alpha\lambda)\tau_3\nonumber\\
&-\alpha d\,\tau_1+\beta d\,\tau_1\tau_3 .
\end{align}
Since $\tau_1\tau_3=-i\tau_2$, and $\det(a+\mathbf v\cdot\boldsymbol\tau)=a^2-\mathbf v\cdot\mathbf v$,
\begin{align}
0={}&(1+\lambda\beta-\alpha e)^2-(\beta e-\alpha\lambda)^2-(\alpha^2-\beta^2)d^2\nonumber\\
={}&(1+\lambda\beta)^2-2\alpha e-\alpha^2\lambda^2-(\alpha^2-\beta^2).
\end{align}
In the second line the terms $\mp2\alpha\beta\lambda e$ cancel, and $d^2-e^2=1$ removes the quadratic terms. Hence
\begin{equation}
\frac{E}{w}=x=\frac{(1+\lambda\beta)^2+\beta^2-\alpha^2(1+\lambda^2)}{2\alpha},
\label{eq:general}
\end{equation}
and solving $E=x\sqrt{\Delta^2-E^2}$, where $E$ has the sign of $x$, gives $E=\Delta x/\sqrt{1+x^2}$. Setting $\beta=\lambda=0$ recovers Eq.~\eqref{eq:ysr}.

For $U=0.2$~eV, $\beta=0.157$, and diagonalization gives a shift of $+0.0135$~meV in the symmetric band. With edges at $-1.5$ and $2.5$~eV, $\lambda=0.163$, and the shift without $U$ is $-0.0023$~meV. Together they give $+0.038$~meV, over three times the sum of the separate shifts. Equation~\eqref{eq:general} explains this. The cross term $2\lambda\beta=0.051$ in the numerator is twice $\beta^2=0.025$, and it is absent when either effect acts alone. Its sign reverses with $U$. Inserting both parameters gives $x=1.169$ and $E=1.064$~meV, in agreement with the diagonalized shift.

\section{When the spin is not classical}

A quantum spin can flip, and its components do not commute. For $H_J=J\,\mathbf S\cdot\mathbf s$, remove a thin strip of width $\delta D$ at each band edge. An electron can scatter through an empty state in the upper strip, or a filled state in the lower strip can take part. Both intermediate states cost about $D$. The second process has the electron spin matrices in reverse order and an extra fermion minus sign. To second order in $J$ the sum is
\begin{equation}
\delta H_J=-\frac{J^2N_0\,\delta D}{D}\sum_{ab}S^bS^a[s^b,s^a].
\end{equation}
The commutator is antisymmetric in $a,b$, so
\begin{align}
\sum_{ab}S^bS^a[s^b,s^a]
&=\tfrac12\sum_{ab}[S^b,S^a][s^b,s^a]\nonumber\\
&=\tfrac12\sum_{abcd}(i\epsilon_{bac}S^c)(i\epsilon_{bad}s^d)\nonumber\\
&=-\mathbf S\cdot\mathbf s,
\end{align}
using $\sum_{ab}\epsilon_{bac}\epsilon_{bad}=2\delta_{cd}$. Thus $\delta J=J^2N_0\,\delta D/D$. With $j=N_0J$ and $\ell$ the logarithm of the factor by which the band has been reduced,
\begin{equation}
\frac{dj}{d\ell}=j^2,\qquad \frac1{j(\ell)}=\frac1{j(0)}-\ell .
\end{equation}
An antiferromagnetic coupling, $J>0$, grows as the energy scale falls. Since $j=2\alpha/(\pi S)$, the growth disappears for $S\to\infty$ at fixed $\alpha$ and fixed $\ell$. That is the classical limit.

In the example $J=2K/S=0.4$~eV and $j=0.1$. From the band edge to the gap, $\ell=\ln(D/\Delta)=7.26$. If $K=0.5$~eV were the bare coupling at the band edge, the flow would give $1/j=10-7.26=2.74$, or $j=0.37$. The coupling $\alpha$ would grow by the same factor as $j$, from $0.39$ to $1.44$, and Eq.~\eqref{eq:ysr} would give $E_0=-0.49$~meV, beyond the parity change. This one-loop value overstates the growth. The expansion needs both $j$ and $\alpha=\pi jS/2$ to be small, and here $\alpha$ has reached order one. A numerical renormalization-group solution for the quantum spin $S=5/2$ with the same bare $J$, $D$ and $\Delta$ puts the level at about $+0.05$~meV (uncertain by about $0.01$~meV from the discretization), close to the parity change but not beyond it. In the worked example $K$ is therefore read as an effective coupling at the gap scale, with the logarithm already absorbed. A correction of relative order $1/S$ remains even then. An electron bound antiferromagnetically to the spin gains $J(S+1)/2$, whereas the classical spin gives $JS/2$. For $S=5/2$ the ratio is $1.4$, so the classical level is only a rough guide for a real quantum spin.

\section{Comparison with a real surface}

The gap and temperature are close to those of experiments on lead. The half-width of $2$~eV is not taken from lead's band structure; it was chosen to give a simple flat band. At fixed $\alpha$, a larger $D$ reduces the finite-band shift. A real magnetic atom has several $d$ orbitals, which can produce more than one pair of peaks, and this model cannot predict their energies. The reading of $K$ matters greatly: taking it as the bare coupling of a quantum spin lowers the level by about $1$~meV, to just above zero. The one-loop estimate, which moves it by $1.5$~meV and through zero, overshoots. The potential and band asymmetry chosen above together move the level by $0.04$~meV, but a stronger potential does more: for $U=1$~eV in the symmetric band, Eq.~\eqref{eq:general} gives a shift of $0.21$~meV.

In a self-consistent treatment the gap would also change near the impurity. Losing it on site $0$ alone adds $-\Delta\tau_1P_0$, and since $\tau_1=+1$ in the bound state, the first-order shift is $-\Delta|\psi_0|^2=-0.0018$~meV. Relaxation over more sites has not been calculated.

Temperature limits what a normal-metal tip resolves. Its Fermi function $f$ broadens a sharp level by $-df/dE\propto\operatorname{sech}^2(E/2k_BT)$. This falls to half its maximum at $\cosh(E/2k_BT)=\sqrt2$, so the full width is $4k_BT\,\operatorname{arccosh}\sqrt2=0.365$~meV at $1.2$~K. That nearly equals the $0.374$~meV between the peak and the gap edge, so a gap-edge peak of similar height would overlap the level's peak substantially. At the impurity site itself this model has no edge peak, because the density of states there vanishes at the edge. One can appear if the tip also collects enough current from less disturbed sites. The width is proportional to $T$, and a colder normal tip then separates the two peaks better. Thermal filling of the level itself is about $5\times10^{-5}$ and can be neglected.

\section*{Table of computed values}
\begin{verbatim}
Gap Delta = 1.400 meV
Band half-width D = 2.00 eV
Density of states N0 = 0.250 per eV, spin and site
Effective exchange energy K = 0.500 eV
Impurity spin S = 2.5 (dimensionless)
Exchange constant J = 0.400 eV
Coupling alpha = 0.3927 (dimensionless)
alpha squared = 0.1542 (dimensionless)
E0/Delta = 0.7328 (dimensionless)
YSR energy E0 = 1.0259 meV
YSR frequency E0/h = 248.1 GHz
Separation of the two peaks = 2.0518 meV
Distance from peak to gap edge = 0.3741 meV
Decay energy w = 0.9526 meV
Impurity-site weight = 1.296e-03 (dimensionless)
Weight from diagonalization = 1.296e-03 (dimensionless)
alpha 0.2000: formula +1.2923 meV, diagonalized +1.2923 meV
alpha 0.3927: formula +1.0259 meV, diagonalized +1.0261 meV
alpha 1.0000: formula +0.0000 meV, diagonalized +0.0006 meV
alpha 1.6000: formula -0.6135 meV, diagonalized -0.6130 meV
alpha 3.0000: formula -1.1200 meV, diagonalized -1.1199 meV
Ring error, gap/hopping 0.2: 3.00e-03 Delta
Ring error, gap/hopping 0.1: 7.56e-04 Delta
Finite-band shift = +0.197 microeV
Potential U = 0.20 eV, beta = 0.1571
Energy with U = 1.0396 meV
Shift from U = +13.52 microeV
Asymmetric band: from -1.50 to 2.50 eV
Band asymmetry lambda = 0.1626 (dimensionless)
Shift from band asymmetry = -2.28 microeV
Shift from U and asymmetry = +37.94 microeV
Shift from gap loss on one site = -1.82 microeV
Temperature T = 1.20 K
Thermal energy kT = 0.1034 meV
Normal-tip thermal width (FWHM) = 0.3646 meV
Thermal occupation of the level = 4.91e-05
Spin-flip coupling j = N0 J = 0.1000 (dimensionless)
Logarithm ln(D/Delta) = 7.264 (dimensionless)
If K were bare: j at gap scale = 0.3656 (one loop)
If K were bare: alpha at gap scale = 1.4355 (one loop)
If K were bare: E0 = -0.4852 meV (one loop)
K matched at gap: Kondo energy = 6.36e-05 meV
\end{verbatim}
